**Platinum and the driving force for NiSi + Si → NiSi2**

The program tests the onset law $D(x)=D_0+RT\ln[1-x(1-K)]$. Here $x$ is the Pt fraction of metal sites in the monosilicide, $D_0$ is the driving force without Pt, and $K$ is the Pt/Ni ratio in the disilicide divided by that in the monosilicide. It asserts agreement with numerical maximization over nucleus composition and with an explicit count of arrangements for a 50-atom nucleus. Direct minimization of the two-phase free energy confirms the equilibrium compositions and converted fractions for 5% and 10% Pt, and quadrature confirms the energy balance of complete demixing. Further assertions cover the barrier scaling $D^{-2}$, the sign change of the shift at $K=1$, and the second-order effect of a mixing energy at $K=0$. For the round model parameters $T=1000$ K, $D_0=2000$ J/mol and 1% Pt solubility in NiSi2, 5% Pt lowers the driving force by 411 J/mol to 1589 J/mol. The monosilicide becomes thermodynamically stable only above a Pt fraction of about 0.22, while an assumed Pt-free nucleation barrier of 40 $k_BT$ already rises to 63.4 $k_BT$ at 5% Pt.

## Program and output

```python
"""Pt stabilization of NiSi against NiSi + Si -> NiSi2.

Result under test: the onset driving force per mole of metal atoms is
    D(x) = D0 + R T ln(1 - x (1 - K)).
x    : Pt fraction of the metal sites in the monosilicide
D0   : free energy released by NiSi + Si -> NiSi2 without Pt
K    : (Pt/Ni in disilicide) / (Pt/Ni in monosilicide) at the best nucleus
g_pt : free energy of PtSi + Si -> Pt in the NiSi2 structure
y_s  : Pt solubility in NiSi2 in equilibrium with monosilicide and Si
x_eq : Pt fraction of the monosilicide in that same equilibrium
Both phases mix Ni and Pt at random on metal sites; Si is pure and in excess.
All parameters are round model values.
"""
import math
from fractions import Fraction
import numpy as np
from scipy.constants import R
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar
from scipy.special import xlogy

T = 1000.0
D0 = 2000.0
y_s = 0.01
barrier_pure = 40.0
RT = R * T


def log_comb(n, k):
    return math.lgamma(n + 1) - math.lgamma(k + 1) - math.lgamma(n - k + 1)


def mixing_energy(n_ni, n_pt, omega=0.0):
    """Extensive free energy of mixing of n_ni + n_pt moles of metal, J."""
    n = n_ni + n_pt
    ideal = RT * (xlogy(n_ni, n_ni / n) + xlogy(n_pt, n_pt / n))
    return ideal + omega * n_ni * n_pt / n


def potentials(x, omega=0.0, h=1e-5):
    """Chemical potentials of Ni and Pt by central differences, J/mol."""
    a, b = 1 - x, x
    mu_ni = (mixing_energy(a + h, b, omega)
             - mixing_energy(a - h, b, omega)) / (2 * h)
    mu_pt = (mixing_energy(a, b + h, omega)
             - mixing_energy(a, b - h, omega)) / (2 * h)
    return mu_ni, mu_pt


def best_nucleus(x, g_pt):
    """Largest driving force over nucleus composition, found numerically."""
    mu_ni, mu_pt = potentials(x)

    def cost(y):
        return (mixing_energy(1 - y, y) + (1 - y) * (-D0 - mu_ni)
                + y * (g_pt - mu_pt))
    res = minimize_scalar(cost, bounds=(1e-9, 1 - 1e-9), method="bounded",
                          options={"xatol": 1e-11, "maxiter": 1000})
    return -res.fun, res.x


def onset_law(x, K):
    return D0 + RT * math.log(1 - x * (1 - K))


# Thermodynamic parameters implied by the chosen solubility
x_eq = 1 - (1 - y_s) * math.exp(-D0 / RT)
g_pt = RT * math.log(x_eq / y_s)
K = math.exp(-(g_pt + D0) / RT)

# Withdrawal of one Ni atom: exact count of arrangements
N, n = 400, 20
ratio = Fraction(math.comb(N - 1, n), math.comb(N, n))
assert ratio == 1 - Fraction(n, N)
assert abs(potentials(n / N)[0] - RT * math.log(float(ratio))) < 0.01

# Sum over all Pt contents of a 50-atom nucleus drawn from a finite crystal
N, m = 2_000_000, 50
n = N // 20
weights = [math.exp(log_comb(m, j) + log_comb(N - m, n - j)
                    - log_comb(N, n)) * K**j for j in range(m + 1)]
shift_count = RT * math.log(sum(weights)) / m
assert abs(shift_count - (onset_law(0.05, K) - D0)) < 0.05


def two_phase_energy(amounts, x):
    """Free energy with given Ni and Pt moles in the disilicide, J/mol."""
    a, b = amounts
    if not (0 < a < 1 - x and 0 < b < x):
        return 1e9
    return (mixing_energy(1 - x - a, x - b) + mixing_energy(a, b)
            - a * D0 + b * g_pt)


print(f"Temperature: {T:.0f} K")
print(f"RT: {RT:.1f} J/mol")
print(f"Driving force without Pt, D0: {D0:.0f} J/mol")
print(f"Chosen Pt solubility in NiSi2, y_s: {y_s:.3f} (site fraction)")
print(f"Threshold Pt fraction of monosilicide, x_eq: {x_eq:.4f}")
print(f"Cost of Pt in NiSi2 structure, g_Pt: {g_pt / 1000:.2f} kJ/mol")
print(f"Partition coefficient K: {K:.4f}")

# Nucleation energy in kT: surface * size^(2/3) - size * D/(RT)
surface = (27 * barrier_pure * (D0 / RT)**2 / 4)**(1 / 3)


def barrier(drive):
    res = minimize_scalar(
        lambda s: -(surface * s**(2 / 3) - s * drive / RT),
        bounds=(1, 1e5), method="bounded", options={"xatol": 1e-6})
    return -res.fun, res.x


w0, size0 = barrier(D0)
assert abs(w0 - barrier_pure) < 1e-5
print(f"Barrier without Pt: {w0:.1f} kT; size {size0:.0f} metal atoms")

for x in (0.05, 0.10, 0.25):
    drive, y_best = best_nucleus(x, g_pt)
    assert abs(drive - onset_law(x, K)) < 0.01
    assert abs(y_best / (1 - y_best) - K * x / (1 - x)) < 1e-5
    print(f"x = {x:.2f}: shift {drive - D0:.0f} J/mol, "
          f"D = {drive:.0f} J/mol, nucleus Pt fraction {y_best:.5f}")
    if x < x_eq:
        assert drive > 0
        res = minimize(two_phase_energy, [0.5 * (1 - x), 0.1 * x],
                       args=(x,), method="Nelder-Mead",
                       options={"xatol": 1e-10, "fatol": 1e-10,
                                "maxiter": 4000, "maxfev": 8000})
        a, b = res.x
        converted = a + b
        x_left = (x - b) / (1 - converted)
        y_found = b / converted
        assert abs(x_left - x_eq) < 1e-4
        assert abs(y_found - y_s) < 1e-5
        assert abs(converted - (x_eq - x) / (x_eq - y_s)) < 1e-4
        w, size = barrier(drive)
        assert abs(w / w0 - (D0 / drive)**2) < 1e-4
        print(f"  converted metal fraction {converted:.3f}; "
              f"left: x = {x_left:.4f}, disilicide y = {y_found:.4f}")
        print(f"  barrier {w:.1f} kT (ratio {w / w0:.2f}), "
              f"size {size:.0f} metal atoms")
        print(f"  nucleation Boltzmann factor multiplied by {math.exp(w0 - w):.1e}")
    else:
        assert drive < 0
        start = mixing_energy(1 - x, x)
        grid = [two_phase_energy((a, b), x)
                for a in np.linspace(0.001, 0.999, 150) * (1 - x)
                for b in np.geomspace(1e-6, 0.999, 150) * x]
        assert min(grid) > start
        print("  no conversion: every two-phase state tested lies higher")

# Complete demixing into pure NiSi2 and PtSi, against the accumulated onset law
print("Complete demixing with no Pt in NiSi2, per mole of metal:")
balances = {}
for x in (0.05, 0.10):
    entropy_cost = -mixing_energy(1 - x, x)
    N = 2_000_000
    counted = RT * log_comb(N, round(x * N)) / N
    assert abs(counted - entropy_cost) < 0.1
    released = quad(lambda c: D0 + RT * math.log(1 - x / (1 - c)),
                    0, 1 - x, limit=200)[0]
    assert abs(released - ((1 - x) * D0 - entropy_cost)) < 0.01
    balances[x] = released
    print(f"  x = {x:.2f}: T*S_mix = {entropy_cost:.0f} J/mol, "
          f"energy released {released:.0f} J/mol")
assert balances[0.10] < 0 < best_nucleus(0.10, g_pt)[0]

# Role of solubility: same mixing in the monosilicide, different K
print("Shift at x = 0.05 for different partition coefficients:")
shift_zero = potentials(0.05)[0]
assert abs(shift_zero - (onset_law(0.05, 0.0) - D0)) < 0.01
print(f"  K = 0.0: {shift_zero:.1f} J/mol (linear estimate {-RT * 0.05:.1f})")
sweep = {}
for k_test in (0.5, 1.0, 2.0):
    drive, _ = best_nucleus(0.05, -D0 - RT * math.log(k_test))
    assert abs(drive - onset_law(0.05, k_test)) < 0.01
    sweep[k_test] = drive - D0
    shown = round(sweep[k_test], 1) + 0.0
    print(f"  K = {k_test:.1f}: {shown:.1f} J/mol")
assert sweep[0.5] < -1 and abs(sweep[1.0]) < 0.01 and sweep[2.0] > 1

# Non-ideal mixing in the monosilicide, with no Pt accepted by NiSi2
print("Shift at x = 0.05, K = 0, with mixing energy Omega*x*(1-x):")
for omega in (-10000.0, 10000.0):
    shift = potentials(0.05, omega)[0]
    assert abs(shift - shift_zero - omega * 0.05**2) < 0.01
    print(f"  Omega = {omega / 1000:+.0f} kJ/mol: {shift:.1f} J/mol "
          f"(change {shift - shift_zero:+.1f})")

print("all good")
```

Printed output:

```
Temperature: 1000 K
RT: 8314.5 J/mol
Driving force without Pt, D0: 2000 J/mol
Chosen Pt solubility in NiSi2, y_s: 0.010 (site fraction)
Threshold Pt fraction of monosilicide, x_eq: 0.2217
Cost of Pt in NiSi2 structure, g_Pt: 25.76 kJ/mol
Partition coefficient K: 0.0355
Barrier without Pt: 40.0 kT; size 333 metal atoms
x = 0.05: shift -411 J/mol, D = 1589 J/mol, nucleus Pt fraction 0.00186
  converted metal fraction 0.811; left: x = 0.2217, disilicide y = 0.0100
  barrier 63.4 kT (ratio 1.58), size 663 metal atoms
  nucleation Boltzmann factor multiplied by 7.1e-11
x = 0.10: shift -843 J/mol, D = 1157 J/mol, nucleus Pt fraction 0.00393
  converted metal fraction 0.575; left: x = 0.2217, disilicide y = 0.0100
  barrier 119.6 kT (ratio 2.99), size 1719 metal atoms
  nucleation Boltzmann factor multiplied by 2.7e-35
x = 0.25: shift -2294 J/mol, D = -294 J/mol, nucleus Pt fraction 0.01168
  no conversion: every two-phase state tested lies higher
Complete demixing with no Pt in NiSi2, per mole of metal:
  x = 0.05: T*S_mix = 1651 J/mol, energy released 249 J/mol
  x = 0.10: T*S_mix = 2703 J/mol, energy released -903 J/mol
Shift at x = 0.05 for different partition coefficients:
  K = 0.0: -426.5 J/mol (linear estimate -415.7)
  K = 0.5: -210.5 J/mol
  K = 1.0: 0.0 J/mol
  K = 2.0: 405.7 J/mol
Shift at x = 0.05, K = 0, with mixing energy Omega*x*(1-x):
  Omega = -10 kJ/mol: -451.5 J/mol (change -25.0)
  Omega = +10 kJ/mol: -401.5 J/mol (change +25.0)
all good
```
